**Rotational rule for third-order force constants, tested on a honeycomb sheet**

Rotational invariance ties sums of third-order force constants $\Phi_{ijk}$, weighted by atomic positions $\mathbf R_k$, to the second-order constants $\Phi_{ij}$. The program differentiates a model energy symbolically, assembles the constants on a free patch and asserts that they reproduce the energy of small random displacements. It asserts the rule on the flat patch and on a distorted patch that carries forces; the relative defects are about $10^{-15}$. Cubic constants built from projected bond extensions pass the translational rules but fail the rotational one, which shows the independence. For the flat sheet, the tension per biaxial strain obtained from $\Phi_{ijk}$ equals $C_{11}+C_{12}$ obtained from $\Phi_{ij}$, both 2501 eV/nm², where $C_{11}$ and $C_{12}$ are elastic constants. At 0.5% strain and wave number 2 nm⁻¹ the flexural frequency rises from 0.343 to 0.619 THz at third order, and the fully strained lattice gives 0.614 THz. The output also sizes thermal ripples at 300 K, whose strain is about 16% of the applied strain.

## Check in Python

```python
"""
Rotational invariance of an interatomic energy and third-order force constants.

Result under test, for all atoms i, j and Cartesian labels a, m, b, g:
  sum_k [T(ia,jm,kb) R(k,g) - T(ia,jm,kg) R(k,b)]
  + H(ia,jb) d(m,g) - H(ia,jg) d(m,b) + H(ib,jm) d(a,g) - H(ig,jm) d(a,b) = 0
R: reference positions; H, T: second and third energy derivatives; d: unit matrix.
For a flat, stress-free honeycomb sheet this fixes the tension per biaxial
strain to C11 + C12. Lengths are in nm and energies in eV inside the program.
The parameters are rough values in the regime of graphene, not fitted data.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

bond_length = 0.142      # nm
morse_depth = 6.0        # eV
morse_rate = 19.0        # 1/nm
angle_constant = 6.0     # eV
vector_constant = 160.0  # eV/nm^2, acts on the sum of three bond vectors
atom_mass = 12.011       # atomic mass units
wave_number = 2.0        # 1/nm
strain = 0.005
temperature = 300.0      # K
to_newton_per_metre = const.e / 1e-18


def derivative_function(expression, symbols):
    """Gradient, second and third derivative tensors of a symbolic energy."""
    size = len(symbols)
    table = {(): expression}
    for order in (1, 2, 3):
        for key in itertools.combinations_with_replacement(range(size), order):
            table[key] = sp.diff(table[key[:-1]], symbols[key[-1]])
    keys = [key for key in table if key]
    function = sp.lambdify(symbols, [table[key] for key in keys], "numpy", cse=True)

    def evaluate(vector):
        tensors = [np.zeros((size,) * order) for order in (1, 2, 3)]
        for key, value in zip(keys, function(*vector)):
            for permuted in set(itertools.permutations(key)):
                tensors[len(key) - 1][permuted] = value
        return tensors
    return evaluate


s = sp.symbols("s0:9", real=True)
first_length = sp.sqrt(s[0]**2 + s[1]**2 + s[2]**2)
second_length = sp.sqrt(s[3]**2 + s[4]**2 + s[5]**2)
cosine = (s[0]*s[3] + s[1]*s[4] + s[2]*s[5]) / (first_length * second_length)
derivatives = {
    "bond": derivative_function(
        morse_depth * (1 - sp.exp(-morse_rate * (first_length - bond_length)))**2, s[:3]),
    "angle": derivative_function(
        angle_constant * (cosine + sp.Rational(1, 2))**2 / 2, s[:6]),
    "vector": derivative_function(
        vector_constant * sum((s[c] + s[c+3] + s[c+6])**2 for c in range(3)) / 2, s),
}


def make_patch(extent):
    """Free honeycomb patch, its energy terms, and the index of its central atom."""
    a1 = bond_length * np.array([1.5, np.sqrt(3) / 2, 0.0])
    a2 = bond_length * np.array([1.5, -np.sqrt(3) / 2, 0.0])
    cells = list(itertools.product(range(-extent, extent + 1), repeat=2))
    positions = np.array([n1*a1 + n2*a2 + basis * (a1 + a2) / 3
                          for n1, n2 in cells for basis in (0, 1)])
    terms = []
    for centre in range(len(positions)):
        distance = np.linalg.norm(positions - positions[centre], axis=1)
        near = [int(n) for n in np.where((distance > 1e-6) & (distance < 1.1*bond_length))[0]]
        terms += [("bond", centre, (n,)) for n in near if n > centre]
        terms += [("angle", centre, pair) for pair in itertools.combinations(near, 2)]
        if len(near) == 3:
            terms.append(("vector", centre, tuple(near)))
    return positions, terms, 2 * cells.index((0, 0))


def atom_map(centre, ends):
    """Coordinate indices and the linear map from atom moves to bond vectors."""
    atoms = np.array((centre,) + ends)
    indices = (3 * atoms[:, None] + np.arange(3)).ravel()
    count = len(ends)
    matrix = np.kron(np.hstack([-np.ones((count, 1)), np.eye(count)]), np.eye(3))
    return indices, matrix


def force_constants(positions, terms):
    n = len(positions)
    first, second, third = np.zeros(3*n), np.zeros((3*n,)*2), np.zeros((3*n,)*3)
    for kind, centre, ends in terms:
        vector = np.concatenate([positions[e] - positions[centre] for e in ends])
        g, h, t = derivatives[kind](vector)
        idx, B = atom_map(centre, ends)
        first[idx] += B.T @ g
        second[np.ix_(idx, idx)] += B.T @ h @ B
        third[np.ix_(idx, idx, idx)] += np.einsum(
            "abc,ai,bj,ck->ijk", t, B, B, B, optimize=True)
    return first.reshape(n, 3), second.reshape(n, 3, n, 3), third.reshape(n, 3, n, 3, n, 3)


def total_energy(positions, terms):
    total = 0.0
    for kind, centre, ends in terms:
        d = positions[list(ends)] - positions[centre]
        if kind == "bond":
            stretch = np.linalg.norm(d[0]) - bond_length
            total += morse_depth * (1 - np.exp(-morse_rate * stretch))**2
        elif kind == "angle":
            c = d[0] @ d[1] / np.linalg.norm(d[0]) / np.linalg.norm(d[1])
            total += angle_constant * (c + 0.5)**2 / 2
        else:
            total += vector_constant * np.sum(d.sum(axis=0)**2) / 2
    return total


def rotation_defect(positions, second, third):
    """Left side of the rule, and the same without its second-order terms."""
    unit = np.eye(3)
    weighted = np.einsum("iajmkb,kg->iajmbg", third, positions)
    half = (weighted + np.einsum("iajb,mg->iajmbg", second, unit)
            + np.einsum("ibjm,ag->iajmbg", second, unit))
    return half - half.swapaxes(4, 5), weighted - weighted.swapaxes(4, 5)


def largest(array):
    return float(np.max(np.abs(array)))


# Force constants against the energy, by even and odd parts in the displacement.
positions, terms, centre = make_patch(1)
first, second, third = force_constants(positions, terms)
rng = np.random.default_rng(7)
move = 2e-4 * rng.standard_normal(positions.shape)
plus, minus = total_energy(positions + move, terms), total_energy(positions - move, terms)
quadratic = np.einsum("iajb,ia,jb->", second, move, move) / 2
cubic = np.einsum("iajbkc,ia,jb,kc->", third, move, move, move, optimize=True) / 6
assert abs((plus + minus) / 2 / quadratic - 1) < 1e-3
assert abs((plus - minus) / 2 / cubic - 1) < 1e-3
assert largest(first) < 1e-9

# The rule on the flat patch and on a distorted patch that carries forces.
defect, weighted_only = rotation_defect(positions, second, third)
flat_error = largest(defect) / largest(weighted_only)
translation_error = largest(third.sum(axis=4)) / largest(third)
distorted = positions + 0.01 * rng.standard_normal(positions.shape)
force_d, second_d, third_d = force_constants(distorted, terms)
defect_d, weighted_d = rotation_defect(distorted, second_d, third_d)
distorted_error = largest(defect_d) / largest(weighted_d)
lower = (np.einsum("iakb,kg->iabg", second_d, distorted)
         + np.einsum("ib,ag->iabg", force_d, np.eye(3)))
lower_error = largest(lower - lower.swapaxes(2, 3)) / largest(lower)
assert max(flat_error, translation_error, distorted_error, lower_error) < 1e-10
assert largest(force_d) > 1.0 and largest(weighted_only) > 100.0
shifted_defect, _ = rotation_defect(positions + np.array([0.3, -0.2, 0.4]), second, third)
assert largest(shifted_defect) / largest(weighted_only) < 1e-10

# Projected bonds: translation holds, rotation fails.
projected = np.zeros((positions.size,) * 3)
for kind, start, ends in terms:
    if kind == "bond":
        vector = positions[ends[0]] - positions[start]
        direction = vector / np.linalg.norm(vector)
        _, _, t = derivatives["bond"](vector)
        along = np.einsum("abc,a,b,c->", t, direction, direction, direction)
        idx, B = atom_map(start, ends)
        n = direction @ B
        projected[np.ix_(idx, idx, idx)] += along * np.einsum("i,j,k->ijk", n, n, n)
projected = projected.reshape(third.shape)
projected_translation = largest(projected.sum(axis=4)) / largest(projected)
projected_defect = largest(rotation_defect(positions, second, projected)[0])
assert projected_translation < 1e-10 and projected_defect > 100.0

# One atom tethered to the origin: rotation holds there, translation fails.
tether = np.array([0.11, 0.07, 0.08])
_, h, t = derivatives["bond"](tether)
tether_defect, tether_weighted = rotation_defect(
    tether[None, :], h.reshape(1, 3, 1, 3), t.reshape(1, 3, 1, 3, 1, 3))
assert largest(tether_defect) / largest(tether_weighted) < 1e-10 and largest(t) > 100.0

# A stretched single bond along x.
stretched = 1.05 * bond_length
_, h, t = derivatives["bond"](np.array([stretched, 0.0, 0.0]))
assert np.isclose(t[0, 2, 2], (h[0, 0] - h[2, 2]) / stretched, rtol=1e-10)

# Flat-sheet form for all pairs and both in-plane directions.
x = positions[:, 0]
for component in (0, 1):
    left = np.einsum("ijk,k->ij", third[:, component, :, 2, :, 2], x)
    right = second[:, component, :, 0] - (component == 0) * second[:, 2, :, 2]
    assert largest(left - right) < 1e-8 * largest(second)
A, B_atom = centre, centre + 1
pair_terms = third[A, 0, B_atom, 2, :, 2] * x
pair_sum = pair_terms.sum()
pair_xx, pair_zz = second[A, 0, B_atom, 0], second[A, 2, B_atom, 2]

# Tension from cubic constants against elasticity from quadratic constants.
cell_area = 1.5 * np.sqrt(3) * bond_length**2


def strain_slope(third_order, points):
    return np.einsum("ijkg,kg->ij", third_order[:, 2, :, 2], points)


def tension_per_strain(slope, points, middle):
    return -sum(slope[i] @ (points[:, 0] - points[i, 0])**2
                for i in (middle, middle + 1)) / (2 * cell_area)


def wave_moment(a, b, c, d):
    """Long-wave moment: components a, b of H with separations along c and d."""
    total = 0.0
    for i in (A, B_atom):
        separation = positions - positions[i]
        total -= second[i, a, :, b] @ (separation[:, c] * separation[:, d])
    return total / (2 * cell_area)


slope = strain_slope(third, positions)
tension_slope = tension_per_strain(slope, positions, centre)
c11 = wave_moment(0, 0, 0, 0)
c66 = wave_moment(0, 0, 1, 1)
c12 = 2 * wave_moment(0, 1, 0, 1) - c66
elastic_sum = c11 + c12
zz_moment = wave_moment(2, 2, 0, 0)
bond_stiffness = 2 * morse_depth * morse_rate**2
assert np.isclose(c11 - c12, 2 * c66, rtol=1e-9)
assert np.isclose(tension_slope, elastic_sum, rtol=1e-9)
assert np.isclose(elastic_sum, bond_stiffness / np.sqrt(3), rtol=1e-9)
assert abs(zz_moment) < 1e-9 * elastic_sum
tilt_energy = x @ slope @ x
stretch_energy = (np.einsum("iaj,ia,j->", second[:, :, :, 0], positions, x)
                  - x @ second[:, 2, :, 2] @ x)
assert np.isclose(tilt_energy, stretch_energy, rtol=1e-9)
projected_tension = tension_per_strain(strain_slope(projected, positions), positions, centre)
assert abs(projected_tension) < 1e-9 * elastic_sum
large_positions, large_terms, large_centre = make_patch(2)
_, _, large_third = force_constants(large_positions, large_terms)
large_tension = tension_per_strain(
    strain_slope(large_third, large_positions), large_positions, large_centre)
patch_shift = abs(large_tension / tension_slope - 1)
assert patch_shift < 1e-9
del large_third


# Flexural frequencies; phases use material coordinates at every strain.
def flexural_square(second_zz):
    matrix = np.zeros((2, 2), complex)
    for row, i in enumerate((A, B_atom)):
        phases = np.exp(1j * wave_number * (x - x[i]))
        for column in (0, 1):
            matrix[row, column] = np.sum((second_zz[i] * phases)[column::2])
    return np.linalg.eigvalsh(matrix)[0] * const.e / (1e-18 * atom_mass * const.atomic_mass)


def strained_zz(amount):
    return force_constants(positions * (1 + amount), terms)[1][:, 2, :, 2]


step = 1e-4
plus_zz, minus_zz = strained_zz(step), strained_zz(-step)
central = [A, B_atom]
assert largest(((plus_zz - minus_zz) / (2*step) - slope)[central]) < 1e-5 * largest(slope[central])
rest_square = flexural_square(second[:, 2, :, 2])
cubic_square = flexural_square(second[:, 2, :, 2] + strain * slope)
full_square = flexural_square(strained_zz(strain))
gruneisen_lattice = -(flexural_square(plus_zz) - flexural_square(minus_zz)) / (8*step*rest_square)
bending = np.sqrt(3) / 4 * vector_constant * bond_length**2
gruneisen_formula = -elastic_sum / (4 * bending * wave_number**2)
density = 2 * atom_mass * const.atomic_mass / (cell_area * 1e-18)
tension = elastic_sum * strain


def continuum_square(stress):
    """Squared angular frequency; eV/nm^4 is converted to J/m^4."""
    stiffness = (bending * wave_number**4 + stress * wave_number**2) * const.e * 1e36
    return stiffness / density


assert abs(continuum_square(0.0) / rest_square - 1) < 0.03
assert abs(continuum_square(tension) / cubic_square - 1) < 0.03
assert abs(gruneisen_formula / gruneisen_lattice - 1) < 0.03
higher_order_shift = np.sqrt(full_square / cubic_square) - 1
dispersion_shift = np.sqrt(continuum_square(tension) / cubic_square) - 1
assert abs(higher_order_shift) < 0.03

# Thermal ripples under the same tension, from equipartition.
thermal_energy = const.k * temperature / const.e
cutoff = np.sqrt(const.k * temperature / const.hbar
                 * np.sqrt(density / (bending * const.e))) * 1e-9
slope_square = thermal_energy / (4*np.pi*bending) * np.log1p(bending * cutoff**2 / tension)
integral, _ = quad(lambda q: q / (bending*q*q + tension), 0, cutoff)
assert np.isclose(slope_square, thermal_energy * integral / (2*np.pi), rtol=1e-8)
ripple_strain = slope_square / 4


def terahertz(square):
    return np.sqrt(square) / (2*np.pi*1e12)


print(f"Bond length: {bond_length:.3f} nm")
print(f"Morse depth: {morse_depth:.1f} eV")
print(f"Morse rate: {morse_rate:.1f} 1/nm")
print(f"Angle constant: {angle_constant:.1f} eV")
print(f"Bond-vector-sum constant: {vector_constant:.1f} eV/nm^2")
print(f"Atomic mass: {atom_mass:.3f} u")
print(f"Bond stiffness: {bond_stiffness:.1f} eV/nm^2")
print(f"Atoms in patch: {len(positions)}")
print(f"Flat patch, relative rotation defect: {flat_error:.1e}")
print(f"Flat patch, relative translation defect: {translation_error:.1e}")
print(f"Distorted patch, largest force component: {largest(force_d):.2f} eV/nm")
print(f"Distorted patch, relative rotation defect: {distorted_error:.1e}")
print(f"Projected bonds, relative translation defect: {projected_translation:.1e}")
print(f"Projected bonds, rotation defect: {projected_defect:.1f} eV/nm^2")
print(f"Pair AB, second-order xx: {pair_xx:.2f} eV/nm^2")
print(f"Pair AB, second-order zz: {pair_zz:.2f} eV/nm^2")
print(f"Pair AB, xx minus zz: {pair_xx - pair_zz:.2f} eV/nm^2")
print(f"Pair AB, weighted cubic term k=B: {pair_terms[B_atom]:.2f} eV/nm^2")
print(f"Pair AB, weighted cubic terms other k: {pair_sum - pair_terms[B_atom]:.2f} eV/nm^2")
print(f"Pair AB, weighted cubic sum: {pair_sum:.2f} eV/nm^2")
print(f"Cell area: {cell_area:.5f} nm^2")
print(f"C11 at fixed sublattices: {c11:.2f} eV/nm^2")
print(f"C12 at fixed sublattices: {c12:.2f} eV/nm^2")
print(f"C66 at fixed sublattices: {c66:.2f} eV/nm^2")
print(f"C11+C12 from second order: {elastic_sum:.2f} eV/nm^2")
print(f"C11+C12 converted: {elastic_sum * to_newton_per_metre:.1f} N/m")
print(f"Tension per strain from third order: {tension_slope:.2f} eV/nm^2")
print(f"Projected bonds, tension per strain: {abs(projected_tension):.2f} eV/nm^2")
print(f"Larger patch: {len(large_positions)} atoms")
print(f"Relative tension shift with larger patch: {patch_shift:.1e}")
print(f"Bending stiffness: {bending:.3f} eV")
print(f"Mass density: {density:.3e} kg/m^2")
print(f"Wave number: {wave_number:.1f} 1/nm")
print(f"Biaxial strain: {100*strain:.2f} %")
print(f"Tension: {tension:.2f} eV/nm^2")
print(f"Tension converted: {tension * to_newton_per_metre:.2f} N/m")
print(f"Flexural frequency, no strain: {terahertz(rest_square):.3f} THz")
print(f"Flexural frequency, third order: {terahertz(cubic_square):.3f} THz")
print(f"Flexural frequency, full strain: {terahertz(full_square):.3f} THz")
print(f"Continuum frequency, no strain: {terahertz(continuum_square(0.0)):.3f} THz")
print(f"Continuum frequency, strained: {terahertz(continuum_square(tension)):.3f} THz")
print(f"Grueneisen parameter, formula: {gruneisen_formula:.1f} (no unit)")
print(f"Grueneisen parameter, strained lattice: {gruneisen_lattice:.1f} (no unit)")
print(f"Frequency shift beyond third order: {100*higher_order_shift:.2f} %")
print(f"Continuum minus lattice frequency: {100*dispersion_shift:.2f} %")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy: {thermal_energy:.5f} eV")
print(f"Thermal ripple cutoff: {cutoff:.2f} 1/nm")
print(f"Mean square ripple slope: {slope_square:.5f} (no unit)")
print(f"Ripple strain: {100*ripple_strain:.3f} %")
print(f"Ripple strain over applied strain: {100*ripple_strain/strain:.1f} %")
print("success")
```

Running it gives:

```
Bond length: 0.142 nm
Morse depth: 6.0 eV
Morse rate: 19.0 1/nm
Angle constant: 6.0 eV
Bond-vector-sum constant: 160.0 eV/nm^2
Atomic mass: 12.011 u
Bond stiffness: 4332.0 eV/nm^2
Atoms in patch: 18
Flat patch, relative rotation defect: 2.7e-15
Flat patch, relative translation defect: 1.9e-16
Distorted patch, largest force component: 233.51 eV/nm
Distorted patch, relative rotation defect: 1.4e-15
Projected bonds, relative translation defect: 8.8e-17
Projected bonds, rotation defect: 8171.8 eV/nm^2
Pair AB, second-order xx: -5292.00 eV/nm^2
Pair AB, second-order zz: -960.00 eV/nm^2
Pair AB, xx minus zz: -4332.00 eV/nm^2
Pair AB, weighted cubic term k=B: -4555.17 eV/nm^2
Pair AB, weighted cubic terms other k: 223.17 eV/nm^2
Pair AB, weighted cubic sum: -4332.00 eV/nm^2
Cell area: 0.05239 nm^2
C11 at fixed sublattices: 2069.08 eV/nm^2
C12 at fixed sublattices: 432.00 eV/nm^2
C66 at fixed sublattices: 818.54 eV/nm^2
C11+C12 from second order: 2501.08 eV/nm^2
C11+C12 converted: 400.7 N/m
Tension per strain from third order: 2501.08 eV/nm^2
Projected bonds, tension per strain: 0.00 eV/nm^2
Larger patch: 50 atoms
Relative tension shift with larger patch: 0.0e+00
Bending stiffness: 1.397 eV
Mass density: 7.614e-07 kg/m^2
Wave number: 2.0 1/nm
Biaxial strain: 0.50 %
Tension: 12.51 eV/nm^2
Tension converted: 2.00 N/m
Flexural frequency, no strain: 0.343 THz
Flexural frequency, third order: 0.619 THz
Flexural frequency, full strain: 0.614 THz
Continuum frequency, no strain: 0.345 THz
Continuum frequency, strained: 0.621 THz
Grueneisen parameter, formula: -111.9 (no unit)
Grueneisen parameter, strained lattice: -112.5 (no unit)
Frequency shift beyond third order: -0.87 %
Continuum minus lattice frequency: 0.33 %
Temperature: 300 K
Thermal energy: 0.02585 eV
Thermal ripple cutoff: 8.51 1/nm
Mean square ripple slope: 0.00325 (no unit)
Ripple strain: 0.081 %
Ripple strain over applied strain: 16.3 %
success
```
